# Why three second-order rate terms in HF oxide etching cannot be separated: a numerical check

```python
"""
Result under test: in an ideal HF solution at fixed temperature the rate terms
    kD*[(HF)2],  kM*[HF]^2,  kP*[H+][HF2-]
are proportional to one another in every bath, so only the sum
    kappa = kM + Kd*kD + K1*K2*kP
can be found from etch rates.
Symbols: h, f, m, b, d = concentrations (mol/L) of H+, F-, HF, HF2-, (HF)2.
K1: HF = H+ + F-;  K2: HF + F- = HF2-;  Kd: 2 HF = (HF)2.
A bath is (total fluoride, cation), where cation > 0 is the inert cation of
added fluoride salt and cation < 0 is minus the anion of added strong acid.
Concentrations are found by minimizing the free energy itself.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, fsolve

# Rough, rounded parameters for thermal silicon dioxide in dilute HF
T = 298.15                    # K
K1, K2, Kd = 7e-4, 4.0, 0.1   # mol/L, L/mol, L/mol
k_mono, k_bif = 8.0, 40.0     # nm/min per mol/L
kappa = 4.0                   # nm/min per (mol/L)^2

# Standard chemical potentials over RT, in the order H+, F-, HF, HF2-, (HF)2
mu0 = np.array([0.0, -np.log(K1), 0.0, -np.log(K1 * K2), -np.log(Kd)])

# Debye-Hueckel coefficient (natural logarithm) for water
eps_r = 78.4
eps_kT = eps_r * const.epsilon_0 * const.k * T
A_dh = (const.e**2 / (8 * np.pi * eps_kT)
        * np.sqrt(2 * const.e**2 * const.N_A * 1000 / eps_kT))


def concentrations(x, total, cation):
    """Concentrations obeying fluoride and charge balance."""
    small, b, d = np.exp(x)
    if cation > 0:
        h = small
        f = h + cation - b
    else:
        f = small
        h = f + b - cation
    m = total - f - 2 * b - 2 * d
    return np.array([h, f, m, b, d])


def ionic_strength(c, cation):
    return (c[0] + c[1] + c[3] + abs(cation)) / 2


def free_energy(x, total, cation, nonideal):
    """G/(RT) per litre, up to a constant; optional Davies excess part."""
    c = concentrations(x, total, cation)
    if np.min(c.real) <= 0:
        return 1e3
    g = np.sum(c * (mu0 + np.log(c) - 1))
    if nonideal:
        ion = ionic_strength(c, cation)
        root = np.sqrt(ion)
        g = g - 2 * A_dh * (ion - 2 * root + 2 * np.log(1 + root)
                            - 0.15 * ion**2)
    return g


def equilibrium(total, cation, nonideal=False):
    """Minimize G by values, then polish with its complex-step gradient."""
    args = (total, cation, nonideal)
    if cation > 0:
        start = [0.003, 0.3 * (cation + 0.003), 0.02 * total]
    else:
        start = [0.001, 0.001, 0.02 * total]
    x = np.log(start)
    for _ in range(3):
        x = minimize(free_energy, x, args=args, method="Nelder-Mead",
                     options=dict(xatol=1e-7, fatol=1e-14,
                                  maxiter=3000, maxfev=3000)).x

    def gradient(y):
        step = 1e-30
        return np.array([free_energy(y + 1j * step * unit, *args).imag / step
                         for unit in np.eye(3)])

    x = fsolve(gradient, x, xtol=1e-12, full_output=True)[0]
    return concentrations(x, total, cation)


# Nine baths: three totals, each with acid, plain, and with salt
baths = [(tot, cat) for tot in (0.1, 0.5, 1.0)
         for cat in (-0.3, 0.0, 0.3 * tot)]
conc = np.array([equilibrium(*bath) for bath in baths])
h, f, m, b, d = conc.T

# Proportionality of the three terms
assert np.allclose(h * f / m, K1, rtol=1e-6)
assert np.allclose(b / (m * f), K2, rtol=1e-6)
assert np.allclose(d / m**2, Kd, rtol=1e-6)
assert np.allclose(h * b / m**2, K1 * K2, rtol=1e-6)

# Exponents of h and f in each term, by regression over the baths
basis = np.column_stack([np.log(h), np.log(f), np.ones(len(h))])
terms = np.column_stack([np.log(d), np.log(m**2), np.log(h * b), np.log(b)])
exponents = np.linalg.lstsq(basis, terms, rcond=None)[0][:2].T
assert np.allclose(exponents, [[2, 2], [2, 2], [2, 2], [1, 2]], atol=1e-5)

# Five rate columns, but only three independent ones
design = np.column_stack([m, b, m**2, d, h * b])
design = design / np.linalg.norm(design, axis=0)
sing = np.linalg.svd(design, compute_uv=False)
sing = sing / sing[0]
assert sing[2] > 1e-3 and sing[3] < 1e-6

# Control: a bifluoride term is not proportional to [HF]^2
scale = np.dot(b, m**2) / np.dot(m**2, m**2)
misfit = np.linalg.norm(b - scale * m**2) / np.linalg.norm(b)
assert misfit > 0.1

# Same rate from four attributions: dimer, monomer squared, product, mixture
kD, kM, kP = kappa / Kd, kappa, kappa / (K1 * K2)
splits = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [0.2, 0.5, 0.3]])
rates = np.array([k_mono * m + k_bif * b + s[0] * kD * d
                  + s[1] * kM * m**2 + s[2] * kP * h * b for s in splits])
spread = np.max(np.ptp(rates, axis=0) / rates[0])
assert spread < 1e-6

# Example baths at 1 mol/L total fluoride
names = ["plain", "acid", "salt"]
index = [baths.index((1.0, 0.0)), baths.index((1.0, -0.3)),
         baths.index((1.0, 0.3))]

# Non-ideality: the concentration ratio changes by 1/gamma^2
ions, gammas, factors = [], [], []
for i in index:
    c = equilibrium(*baths[i], nonideal=True)
    ion = ionic_strength(c, baths[i][1])
    root = np.sqrt(ion)
    gamma = np.exp(-A_dh * (root / (1 + root) - 0.3 * ion))
    factor = c[0] * c[3] / c[2]**2 / (K1 * K2)
    assert abs(factor * gamma**2 - 1) < 1e-6
    assert abs(c[4] / c[2]**2 / Kd - 1) < 1e-6
    ions.append(ion)
    gammas.append(gamma)
    factors.append(factor)
drift = 100 * (np.array(factors) / factors[0] - 1)

# Temperature: change of K1*K2 for 1 K, rough reaction enthalpy
dH = -10e3                    # J/mol
temp_change = 100 * (np.exp(-dH / const.R * (1 / (T + 1) - 1 / T)) - 1)

# Saturation of protonated surface sites, rough site constant
Ks = 0.01                     # L/mol
saturation = 100 * (1 - 1 / (1 + Ks * np.max(h[index])))

# Depletion across the liquid film; six HF are used per SiO2
diffusivity, film, tau = 1e-9, 50e-6, 1e-6   # m2/s, m, s
oxide = 2.2e6 / 60.1                         # mol/m3
flux = 6 * oxide * rates[1][index] * 1e-9 / 60
depletion = flux * film / diffusivity / 1000
depletion_pct = 100 * np.max(depletion / m[index])

# Relaxation layer: u'' = u with unit inflow has surface value 1
n, length = 1001, 12.0
step = length / (n - 1)
matrix = (np.diag(np.full(n, 2 / step + step))
          - np.diag(np.full(n - 1, 1 / step), 1)
          - np.diag(np.full(n - 1, 1 / step), -1))
matrix[0, 0] = 1 / step + step / 2
inflow = np.zeros(n)
inflow[0] = 1.0
surface_value = np.linalg.solve(matrix, inflow)[0]
assert abs(surface_value - 1) < 1e-4
layer = np.sqrt(diffusivity * tau)
# Worst case: all fluoride is taken up as HF2-, two F per ion
shift = flux / 2 * layer / diffusivity / 1000
shift_pct = 100 * np.max(shift / b[index])

# Non-ideality is the largest of the sized effects on proportionality
assert np.max(np.abs(drift)) > max(abs(temp_change), saturation, shift_pct)

print(f"Temperature {T:.2f} K")
print(f"K1 {K1:.1e} mol/L, K2 {K2:.1f} L/mol, Kd {Kd:.1f} L/mol")
print(f"K1*K2 {K1 * K2:.2e} (dimensionless)")
print(f"k1 {k_mono:.1f}, kb {k_bif:.1f} nm/min per mol/L")
print(f"kappa = kM {kM:.1f} nm/min per (mol/L)^2")
print(f"kD if dimer alone {kD:.1f} nm/min per mol/L")
print(f"kP if product alone {kP:.1f} nm/min per (mol/L)^2")
for name, i in zip(names, index):
    print(f"{name}: total F {baths[i][0]:.1f}, cation {baths[i][1]:.1f} mol/L")
    print(f"  H+ {h[i]:.5f}, F- {f[i]:.5f}, HF {m[i]:.5f} mol/L")
    print(f"  HF2- {b[i]:.5f}, (HF)2 {d[i]:.5f} mol/L")
    print(f"  [HF]^2 {m[i]**2:.5f}, [H+][HF2-] {h[i] * b[i]:.4e} (mol/L)^2")
    print(f"  second-order part {kM * m[i]**2:.3f} nm/min")
    print(f"  rate by dimer {rates[0, i]:.4f}, square {rates[1, i]:.4f},"
          f" product {rates[2, i]:.4f} nm/min")
print(f"Mixture shares dimer, square, product: {splits[3]}")
print(f"Mixture rates {np.round(rates[3][index], 4)} nm/min")
print(f"Number of baths tested {len(baths)}")
print(f"Largest relative rate spread below 1e-6: {spread < 1e-6}")
for name, e in zip(["(HF)2", "[HF]^2", "[H+][HF2-]", "HF2-"], exponents):
    print(f"Exponents of h, f in {name}: {e[0]:.3f}, {e[1]:.3f}")
print(f"Third relative singular value {sing[2]:.4f}")
print(f"Fourth relative singular value below 1e-6: {sing[3] < 1e-6}")
print(f"Misfit of HF2- by [HF]^2: {100 * misfit:.1f} %")
print(f"Water permittivity {eps_r:.1f}, A (ln) {A_dh:.4f} (L/mol)^0.5")
for name, ion, gam, fac, dr in zip(names, ions, gammas, factors, drift):
    print(f"{name}: I {ion:.4f} mol/L, gamma {gam:.4f},"
          f" 1/gamma^2 {fac:.4f}, drift from plain {dr:.1f} %")
print(f"Enthalpy {dH / 1000:.0f} kJ/mol: K1*K2 changes"
      f" {temp_change:.2f} % for +1 K")
print(f"Ks {Ks:.2f} L/mol: site saturation at most {saturation:.2f} %")
print(f"D {diffusivity:.0e} m2/s, film {film * 1e6:.0f} um,"
      f" relaxation time {tau * 1e6:.0f} us")
print(f"Oxide {oxide:.3e} mol/m3, largest HF flux {max(flux):.2e} mol/m2/s")
print(f"HF depletion at most {max(depletion):.5f} mol/L,"
      f" {depletion_pct:.2f} %")
print(f"Relaxation layer {layer * 1e9:.1f} nm,"
      f" HF2- shift at most {shift_pct:.4f} %")
print("OK")
```

Printed output:

```
Temperature 298.15 K
K1 7.0e-04 mol/L, K2 4.0 L/mol, Kd 0.1 L/mol
K1*K2 2.80e-03 (dimensionless)
k1 8.0, kb 40.0 nm/min per mol/L
kappa = kM 4.0 nm/min per (mol/L)^2
kD if dimer alone 40.0 nm/min per mol/L
kP if product alone 1428.6 nm/min per (mol/L)^2
plain: total F 1.0, cation 0.0 mol/L
  H+ 0.04799, F- 0.01153, HF 0.79055 mol/L
  HF2- 0.03646, (HF)2 0.06250 mol/L
  [HF]^2 0.62497, [H+][HF2-] 1.7499e-03 (mol/L)^2
  second-order part 2.500 nm/min
  rate by dimer 10.2828, square 10.2828, product 10.2828 nm/min
acid: total F 1.0, cation -0.3 mol/L
  H+ 0.30837, F- 0.00191, HF 0.84304 mol/L
  HF2- 0.00645, (HF)2 0.07107 mol/L
  [HF]^2 0.71071, [H+][HF2-] 1.9900e-03 (mol/L)^2
  second-order part 2.843 nm/min
  rate by dimer 9.8453, square 9.8453, product 9.8453 nm/min
salt: total F 1.0, cation 0.3 mol/L
  H+ 0.00300, F- 0.10688, HF 0.45877 mol/L
  HF2- 0.19613, (HF)2 0.02105 mol/L
  [HF]^2 0.21047, [H+][HF2-] 5.8932e-04 (mol/L)^2
  second-order part 0.842 nm/min
  rate by dimer 12.3572, square 12.3572, product 12.3572 nm/min
Mixture shares dimer, square, product: [0.2 0.5 0.3]
Mixture rates [10.2828  9.8453 12.3572] nm/min
Number of baths tested 9
Largest relative rate spread below 1e-6: True
Exponents of h, f in (HF)2: 2.000, 2.000
Exponents of h, f in [HF]^2: 2.000, 2.000
Exponents of h, f in [H+][HF2-]: 2.000, 2.000
Exponents of h, f in HF2-: 1.000, 2.000
Third relative singular value 0.0945
Fourth relative singular value below 1e-6: True
Misfit of HF2- by [HF]^2: 93.4 %
Water permittivity 78.4, A (ln) 1.1757 (L/mol)^0.5
plain: I 0.0582 mol/L, gamma 0.8122, 1/gamma^2 1.5158, drift from plain 0.0 %
acid: I 0.3150 mol/L, gamma 0.7323, 1/gamma^2 1.8647, drift from plain 23.0 %
salt: I 0.3055 mol/L, gamma 0.7329, 1/gamma^2 1.8618, drift from plain 22.8 %
Enthalpy -10 kJ/mol: K1*K2 changes -1.34 % for +1 K
Ks 0.01 L/mol: site saturation at most 0.31 %
D 1e-09 m2/s, film 50 um, relaxation time 1 us
Oxide 3.661e+04 mol/m3, largest HF flux 4.52e-05 mol/m2/s
HF depletion at most 0.00226 mol/L, 0.49 %
Relaxation layer 31.6 nm, HF2- shift at most 0.0088 %
OK
```
